# Mirror Selection Rules for Delta1 States Along a Cubic In-Plane Axis: test program

```python
"""
Result under test: for transverse wavevector (kx,0), the C4v symmetry of a
[001] stack is reduced to the mirror y -> -y. Delta1 states (s, pz, dz2) may
then mix with px, dxz and dx2-y2, but not with py, dxy or dyz.
Symbols: a lattice constant, k wavevector, H(k) Bloch Hamiltonian, D(g) action
of a symmetry operation g on the orbitals, kappa decay constant in the barrier.
Energies are in eV, lengths in nm. Spin-orbit coupling is absent except where
its effect is sized. The electrode is a bcc model with round parameters.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import spherical_jn

rng = np.random.default_rng(4)
names = ["s", "px", "py", "pz", "dxy", "dyz", "dxz", "dx2-y2", "dz2"]
S, PX, PY, PZ, XY, YZ, XZ, X2, Z2 = range(9)
delta1 = [S, PZ, Z2]
even = [S, PX, PZ, XZ, X2, Z2]
odd = [PY, XY, YZ]

# The d orbitals are represented by normalized traceless quadratic forms.
Q = np.zeros((5, 3, 3))
for n, (i, j) in enumerate([(0, 1), (1, 2), (0, 2)]):
    Q[n, i, j] = Q[n, j, i] = 1 / np.sqrt(2)
Q[3] = np.diag([1, -1, 0]) / np.sqrt(2)
Q[4] = np.diag([-1, -1, 2]) / np.sqrt(6)


def orbital_values(r):
    return np.concatenate([[1.0], r, np.einsum("a,nab,b->n", r, Q, r)])


def representation(R):
    D = np.zeros((9, 9))
    D[0, 0] = 1
    D[1:4, 1:4] = R
    D[4:, 4:] = np.einsum("iab,bc,jcd,ad->ij", Q, R, Q, R)
    return D


# Generate C4v from a quarter turn and a mirror.
C4 = np.array([[0., -1, 0], [1, 0, 0], [0, 0, 1]])
mirror_y = np.diag([1., -1, 1])
group = [np.linalg.matrix_power(C4, n) @ m
         for n in range(4) for m in (np.eye(3), mirror_y)]
for R in group:
    r = rng.normal(size=3)
    assert np.allclose(orbital_values(R.T @ r),
                       orbital_values(r) @ representation(R))


def little_group(k):
    return [R for R in group if np.allclose(R @ k, k)]


def allowed_pattern(k):
    """Most general coupling left by averaging a random Hermitian matrix."""
    A = rng.normal(size=(9, 9)) + 1j * rng.normal(size=(9, 9))
    A = A + A.conj().T
    ops = [representation(R) for R in little_group(k)]
    return np.abs(sum(D @ A @ D.T for D in ops) / len(ops)) > 1e-10


def partners(k):
    pattern = allowed_pattern(k)
    return {j for j in range(9) if any(pattern[i, j] for i in delta1)}


axis_dir = np.array([1., 0, 0])
diag_dir = np.array([1., 1, 0]) / np.sqrt(2)
generic_dir = np.array([1., 0.3, 0])
assert partners(np.zeros(3)) == set(delta1)
assert partners(axis_dir) == set(even)
assert partners(diag_dir) == {S, PX, PY, PZ, XY, YZ, XZ, Z2}
assert partners(generic_dir) == set(range(9))

# A lattice turned by 45 degrees exchanges the two in-plane d labels.
c = np.sqrt(0.5)
turn45 = representation(np.array([[c, -c, 0], [c, c, 0], [0, 0, 1]]))
assert np.isclose(abs(turn45[X2, XY]), 1)

# Round electrode parameters: first and second neighbour bond integrals.
a = 0.29
E_s, E_p = 2.5, 9.0
E_d_major, E_d_minor = -2.0, 0.0
bond_names = ["ss", "sp", "sd", "pp_sigma", "pp_pi", "pd_sigma",
              "pd_pi", "dd_sigma", "dd_pi", "dd_delta"]
V1 = dict(zip(bond_names, [-1.0, 1.3, -0.9, 1.8, -0.2,
                           -1.1, 0.3, -0.6, 0.35, -0.05]))
V2 = dict(zip(bond_names, [-0.4, 0.6, -0.4, 1.2, 0.1,
                           -0.5, 0.1, -0.3, 0.05, 0.0]))


def bond_matrix(R, V):
    """Hopping in the bond's own frame, rotated to the crystal frame."""
    n = R / np.linalg.norm(R)
    e1 = np.cross(n, [0.3, 0.5, 0.8])
    e1 /= np.linalg.norm(e1)
    D = representation(np.column_stack([e1, np.cross(n, e1), n]))
    h = np.zeros((9, 9))
    h[S, S] = V["ss"]
    h[S, PZ], h[PZ, S] = V["sp"], -V["sp"]
    h[S, Z2] = h[Z2, S] = V["sd"]
    h[PZ, PZ] = V["pp_sigma"]
    h[PX, PX] = h[PY, PY] = V["pp_pi"]
    h[PZ, Z2], h[Z2, PZ] = V["pd_sigma"], -V["pd_sigma"]
    for p, d in ((PX, XZ), (PY, YZ)):
        h[p, d], h[d, p] = V["pd_pi"], -V["pd_pi"]
    h[Z2, Z2] = V["dd_sigma"]
    h[XZ, XZ] = h[YZ, YZ] = V["dd_pi"]
    h[XY, XY] = h[X2, X2] = V["dd_delta"]
    return D @ h @ D.T


bonds = []
for signs in itertools.product((-1, 1), repeat=3):
    R = a / 2 * np.array(signs, float)
    bonds.append((R, bond_matrix(R, V1)))
for i in range(3):
    for sign in (-1, 1):
        R = sign * a * np.eye(3)[i]
        bonds.append((R, bond_matrix(R, V2)))


def hamiltonian(k, E_d):
    H = np.diag([E_s] + [E_p] * 3 + [E_d] * 5).astype(complex)
    for R, h in bonds:
        H += np.exp(1j * (k @ R)) * h
    return H


# Symmetry covariance and closed forms at an arbitrary wavevector.
k = np.array([2.1, 1.3, 4.7])
H = hamiltonian(k, E_d_major)
assert np.allclose(H, H.conj().T)
for R in group:
    D = representation(R)
    assert np.allclose(D @ H @ D.T, hamiltonian(R @ k, E_d_major))
sx, sy, sz = np.sin(k * a / 2)
cx, cy, cz = np.cos(k * a / 2)
assert np.isclose(H[S, XZ], -8 / np.sqrt(3) * V1["sd"] * sx * cy * sz)
assert np.isclose(H[S, XY], -8 / np.sqrt(3) * V1["sd"] * sx * sy * cz)
assert np.isclose(H[S, X2], np.sqrt(3) * V2["sd"]
                  * (np.cos(k[0] * a) - np.cos(k[1] * a)))

# Barrier: round illustrative values set the transverse wavevector scale.
# Their kappa, 5.6 nm^-1, exceeds the roughly 3 nm^-1 reported for MgO
# junctions, so kx and the mixing weights are larger than expected there.
hbar2_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
height, mass, thick, gap_oxide, bias = 3.0, 0.4, 1.2, 7.8, 0.5
kappa = np.sqrt(mass * height / hbar2_2m)


def mean_square_k(kap):
    weight = lambda q: q * np.exp(-2 * thick * (np.hypot(kap, q) - kap))
    top = quad(lambda q: q * q * weight(q), 0, 40, epsabs=1e-11)[0]
    return top / quad(weight, 0, 40, epsabs=1e-11)[0]


u = 2 * thick * kappa
formula = kappa / thick * (1 + 3 / u + 3 / u**2) / (1 + 1 / u)
assert np.isclose(mean_square_k(kappa), formula, rtol=1e-6)
kx = np.sqrt(formula / 2)
kx_gauss = np.sqrt(kappa / (2 * thick))
kappa_twoband = kappa * np.sqrt(1 - height / gap_oxide)
kx_twoband = np.sqrt(mean_square_k(kappa_twoband) / 2)
kappa_tilt = quad(lambda t: np.sqrt(mass * (height - bias * t)
                                    / hbar2_2m), 0, 1)[0]
kx_tilt = np.sqrt(mean_square_k(kappa_tilt) / 2)
field = bias / (thick * 1e-7) / 1e6
kz = 0.6 * np.pi / a
kz_vec = np.array([0, 0, kz])

# Independent plane-wave crystal: examine angular parts around an atom.
G = 2 * np.pi / a * np.array([
    g for g in itertools.product(range(-4, 5), repeat=3)
    if sum(g) % 2 == 0 and sum(x * x for x in g) <= 20], float)
dG2 = np.sum((G[:, None] - G[None, :])**2, axis=2)
crystal_potential = -8.0 * np.exp(-dG2 * 0.06**2 / 4)


def angular_parts(k):
    q = k + G
    length = np.linalg.norm(q, axis=1)
    Hpw = crystal_potential + np.diag(hbar2_2m * length**2)
    vec = np.linalg.eigh(Hpw)[1][:, :14]
    f = np.array([orbital_values(x) for x in q / length[:, None]])
    orders = np.array([0] + [1] * 3 + [2] * 5)
    radial = np.array([spherical_jn(l, 0.1 * length) for l in orders]).T
    return np.abs((f * radial).T @ vec)


def largest_joint(A, first, second):
    return np.max(A[first].sum(axis=0) * A[second].sum(axis=0))


A_axis = angular_parts(kz_vec + kx * axis_dir)
A_off = angular_parts(kz_vec + kx * np.array([1., 0.4, 0]))
pw_banned = largest_joint(A_axis, delta1, odd)
pw_xz = largest_joint(A_axis, delta1, [XZ])
pw_x2 = largest_joint(A_axis, delta1, [X2])
pw_off = largest_joint(A_off, delta1, odd)
assert pw_banned < 1e-10
assert min(pw_xz, pw_x2, pw_off) > 1e-3

# Follow the middle majority Delta1 state away from zero transverse k.
H0 = hamiltonian(kz_vec, E_d_major)
e1, v1 = np.linalg.eigh(H0[np.ix_(delta1, delta1)])
E1 = e1[1]
psi1 = np.zeros(9, complex)
psi1[delta1] = v1[:, 1]
e5, v5 = np.linalg.eigh(H0[np.ix_([PX, XZ], [PX, XZ])])
psi5 = np.zeros((9, 2), complex)
psi5[[PX, XZ]] = v5
E2 = H0[X2, X2].real


def follow(kpar):
    E, v = np.linalg.eigh(hamiltonian(kz_vec + kpar, E_d_major))
    overlaps = np.abs(psi1.conj() @ v)**2
    n = np.argmax(overlaps)
    assert overlaps[n] > 0.5
    return E[n], v[:, n]


def perturbation(q):
    W = hamiltonian(kz_vec + q * axis_dir, E_d_major) - H0
    coupling = psi5.conj().T @ W @ psi1
    c5 = coupling / (E1 - e5)
    direct = (W[X2] @ psi1) / (E1 - E2)
    via5 = (W[X2] @ psi5 @ c5) / (E1 - E2)
    return coupling, abs((psi5 @ c5)[XZ])**2, direct, via5


q = 0.05
small = np.abs(follow(q * axis_dir)[1])**2
double = np.abs(follow(2 * q * axis_dir)[1])**2
_, pt_xz_small, direct_s, via_s = perturbation(q)
assert np.isclose(small[XZ], pt_xz_small, rtol=0.02)
assert np.isclose(small[X2], abs(direct_s + via_s)**2, rtol=0.02)
ratio_xz, ratio_x2 = double[XZ] / small[XZ], double[X2] / small[X2]
assert np.isclose(ratio_xz, 4, rtol=0.02)
assert np.isclose(ratio_x2, 16, rtol=0.02)

E_axis, psi_axis = follow(kx * axis_dir)
w_axis = np.abs(psi_axis)**2
w_diag = np.abs(follow(kx * diag_dir)[1])**2
angle = np.radians(10)
w_off = np.abs(follow(kx * np.array([np.cos(angle), np.sin(angle), 0]))[1])**2
assert w_axis[odd].sum() < 1e-20 and min(w_axis[[XZ, X2]]) > 1e-8
assert w_diag[X2] < 1e-20 and w_diag[XY] > 1e-10
assert min(w_off[[XY, YZ]]) > 1e-10
coupling, pt_xz, direct, via5 = perturbation(kx)
n5 = np.argmax(np.abs(psi5[XZ]))

# Delta1 weight acquired by minority states of each d character.
E_min, v_min = np.linalg.eigh(hamiltonian(kz_vec + kx * axis_dir, E_d_minor))
leak, leak_energy, chosen = {}, {}, []
for orb in (XZ, X2, YZ, XY):
    n = int(np.argmax(np.abs(v_min[orb])))
    chosen.append(n)
    leak[orb] = np.sum(np.abs(v_min[delta1, n])**2)
    leak_energy[orb] = E_min[n]
assert len(set(chosen)) == 4
assert leak[YZ] < 1e-20 and leak[XY] < 1e-20
assert leak[XZ] > 1e-8 and leak[X2] > 1e-8

# Size spin-orbit mixing on d orbitals for three magnetization directions.
xi = 0.06
exchange = E_d_minor - E_d_major
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L = np.zeros((3, 9, 9), complex)
for axis in range(3):
    gen = np.array([np.cross(np.eye(3)[axis], e) for e in np.eye(3)]).T
    rotated = [gen @ q_ + q_ @ gen.T for q_ in Q]
    L[axis, 4:, 4:] = 1j * np.einsum("iab,jab->ij", Q, np.array(rotated))
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
H_mean = hamiltonian(kz_vec + kx * axis_dir, (E_d_major + E_d_minor) / 2)
d_projector = np.diag([0.] * 4 + [1.] * 5)
soc = {}
for axis in range(3):
    up = np.linalg.eigh(pauli[axis])[1][:, 1]
    down = np.linalg.eigh(pauli[axis])[1][:, 0]
    Hs = np.kron(H_mean, np.eye(2))
    Hs = Hs - exchange / 2 * np.kron(d_projector, pauli[axis])
    Hs = Hs + xi / 2 * sum(np.kron(L[i], pauli[i]) for i in range(3))
    vec = np.linalg.eigh(Hs)[1]
    n = np.argmax(np.abs(np.kron(psi_axis, up).conj() @ vec))
    spinor = vec[:, n].reshape(9, 2)
    same = np.abs(spinor @ up.conj())**2
    flip = np.abs(spinor @ down.conj())**2
    soc[axis] = (same[odd].sum(), flip[odd].sum())
    if axis == 1:
        assert same[odd].sum() < 1e-20 and flip[even].sum() < 1e-20
    if axis == 0:
        assert same[odd].sum() > 1e-8
kT = const.k * 300 / const.e

print("Little-group orders, k=0/axis/diagonal/generic:",
      *[len(little_group(v)) for v in
        (np.zeros(3), axis_dir, diag_dir, generic_dir)])
print("Delta1 partners on axis:", *[names[i] for i in sorted(partners(axis_dir))])
print(f"Lattice constant: {a:.2f} nm")
print(f"On-site s, p: {E_s:.1f}, {E_p:.1f} eV")
print(f"On-site d majority, minority: {E_d_major:.1f}, {E_d_minor:.1f} eV")
for label in bond_names:
    print(f"Bond {label}, 1st, 2nd: {V1[label]:.2f}, {V2[label]:.2f} eV")
print(f"Barrier height, mass: {height:.1f} eV, {mass:.1f} m_e")
print(f"Barrier thickness: {thick:.1f} nm")
print(f"Barrier decay constant: {kappa:.3f} nm^-1")
print(f"Transverse kx (rms per axis): {kx:.3f} nm^-1")
print(f"Gaussian estimate of kx: {kx_gauss:.3f} nm^-1")
print(f"Fixed kz: {kz:.3f} nm^-1")
print(f"Delta1 energy at k_parallel=0: {E1:.4f} eV")
print("Delta1 weights s,pz,dz2 at k_parallel=0:",
      *[f"{100 * abs(psi1[i])**2:.2f}" for i in delta1], "%")
print(f"dxz-like Delta5 energy: {e5[n5]:.4f} eV")
print(f"dx2-y2 energy: {E2:.4f} eV")
print(f"Delta1-Delta5 coupling at kx: {abs(coupling[n5]):.4f} eV")
for i in range(9):
    print(f"Weight {names[i]}, axis / diagonal: "
          f"{100 * w_axis[i]:.4f} / {100 * w_diag[i]:.4f} %")
print(f"Perturbative dxz weight on axis: {100 * pt_xz:.4f} %")
print(f"dx2-y2 amplitude, direct path: {abs(direct):.5f}")
print(f"dx2-y2 amplitude, via Delta5: {abs(via5):.5f}")
print(f"dx2-y2 amplitude, both paths: {abs(direct + via5):.5f}")
print(f"Weight ratios on doubling small kx, dxz/dx2-y2: "
      f"{ratio_xz:.3f} / {ratio_x2:.3f}")
for orb in (XZ, X2, YZ, XY):
    print(f"Minority {names[orb]}-like: E={leak_energy[orb]:.3f} eV, "
          f"Delta1 weight={100 * leak[orb]:.4f} %")
print(f"Plane waves, joint Delta1-odd on/off axis: "
      f"{pw_banned:.1e} / {pw_off:.3f}")
print(f"10 deg off axis, dyz/dxy weight: "
      f"{100 * w_off[YZ]:.5f} / {100 * w_off[XY]:.5f} %")
print(f"Spin-orbit strength: {xi:.2f} eV")
for i in range(3):
    print(f"M along {'xyz'[i]}, odd weight same/flipped spin: "
          f"{100 * soc[i][0]:.5f} / {100 * soc[i][1]:.5f} %")
print(f"Energy shift at fixed kz: {E_axis - E1:.4f} eV")
print(f"kT at 300 K: {kT:.4f} eV; over Delta1-Delta5 gap: "
      f"{kT / abs(E1 - e5[n5]):.4f}")
print(f"kx with two-band barrier, gap {gap_oxide:.1f} eV: {kx_twoband:.3f} nm^-1")
print(f"kx with {bias:.1f} V tilt: {kx_tilt:.3f} nm^-1")
print(f"Barrier field at this bias: {field:.2f} MV/cm")
print("all tests passed")
```

Printed output:

```
Little-group orders, k=0/axis/diagonal/generic: 8 2 2 1
Delta1 partners on axis: s px pz dxz dx2-y2 dz2
Lattice constant: 0.29 nm
On-site s, p: 2.5, 9.0 eV
On-site d majority, minority: -2.0, 0.0 eV
Bond ss, 1st, 2nd: -1.00, -0.40 eV
Bond sp, 1st, 2nd: 1.30, 0.60 eV
Bond sd, 1st, 2nd: -0.90, -0.40 eV
Bond pp_sigma, 1st, 2nd: 1.80, 1.20 eV
Bond pp_pi, 1st, 2nd: -0.20, 0.10 eV
Bond pd_sigma, 1st, 2nd: -1.10, -0.50 eV
Bond pd_pi, 1st, 2nd: 0.30, 0.10 eV
Bond dd_sigma, 1st, 2nd: -0.60, -0.30 eV
Bond dd_pi, 1st, 2nd: 0.35, 0.05 eV
Bond dd_delta, 1st, 2nd: -0.05, 0.00 eV
Barrier height, mass: 3.0 eV, 0.4 m_e
Barrier thickness: 1.2 nm
Barrier decay constant: 5.612 nm^-1
Transverse kx (rms per axis): 1.642 nm^-1
Gaussian estimate of kx: 1.529 nm^-1
Fixed kz: 6.500 nm^-1
Delta1 energy at k_parallel=0: -0.8471 eV
Delta1 weights s,pz,dz2 at k_parallel=0: 4.26 0.60 95.15 %
dxz-like Delta5 energy: -2.8080 eV
dx2-y2 energy: -1.8812 eV
Delta1-Delta5 coupling at kx: 0.0025 eV
Weight s, axis / diagonal: 4.1023 / 4.1309 %
Weight px, axis / diagonal: 0.0284 / 0.0154 %
Weight py, axis / diagonal: 0.0000 / 0.0154 %
Weight pz, axis / diagonal: 0.6044 / 0.6091 %
Weight dxy, axis / diagonal: 0.0000 / 0.0550 %
Weight dyz, axis / diagonal: 0.0000 / 0.0006 %
Weight dxz, axis / diagonal: 0.0000 / 0.0006 %
Weight dx2-y2, axis / diagonal: 0.0266 / 0.0000 %
Weight dz2, axis / diagonal: 95.2383 / 95.1731 %
Perturbative dxz weight on axis: 0.0000 %
dx2-y2 amplitude, direct path: 0.01189
dx2-y2 amplitude, via Delta5: 0.00325
dx2-y2 amplitude, both paths: 0.01514
Weight ratios on doubling small kx, dxz/dx2-y2: 3.969 / 16.004
Minority dxz-like: E=-0.849 eV, Delta1 weight=1.0589 %
Minority dx2-y2-like: E=0.189 eV, Delta1 weight=0.0299 %
Minority dyz-like: E=-0.995 eV, Delta1 weight=0.0000 %
Minority dxy-like: E=-0.286 eV, Delta1 weight=0.0000 %
Plane waves, joint Delta1-odd on/off axis: 8.5e-14 / 0.110
10 deg off axis, dyz/dxy weight: 0.00011 / 0.00640 %
Spin-orbit strength: 0.06 eV
M along x, odd weight same/flipped spin: 0.12699 / 0.63117 %
M along y, odd weight same/flipped spin: 0.00000 / 8.99344 %
M along z, odd weight same/flipped spin: 0.04216 / 16.51851 %
Energy shift at fixed kz: -0.0256 eV
kT at 300 K: 0.0259 eV; over Delta1-Delta5 gap: 0.0132
kx with two-band barrier, gap 7.8 eV: 1.482 nm^-1
kx with 0.5 V tilt: 1.612 nm^-1
Barrier field at this bias: 4.17 MV/cm
all tests passed
```
